# Flux-periodic subbands of a tubular hole shell

## 1. Premises and conventions

**Geometry.** A straight wire along $z$ has a Si core of radius $a$ and a Ge shell $a<r<a+t$. Cylindrical coordinates are $(r,\varphi,z)$. The mean shell radius is $R=a+t/2$.

**Carriers.** A hole in the shell is modelled by a single isotropic parabolic band of mass $m$. Its charge is $+e$ with $e>0$. Hole energy is counted positive from the valence band edge into the band. Holes do not interact with one another.

**Confinement.** Both shell surfaces are hard walls: the wave function vanishes at $r=a$ and at $r=a+t$. Inside the shell the potential is zero.

**Field.** A uniform field $B$ points along $+z$ for $B>0$.

**Spin.** A two-valued label $\sigma=\pm1$ enters through the Zeeman energy $\tfrac12 g\mu_B B\sigma$, with $\mu_B=e\hbar/2m_e$ and free-electron mass $m_e$. There is no other spin-dependent term.

**Definitions.**

$$\Phi=\pi R^2B,\qquad \Phi_0=\frac{h}{e},\qquad f=\frac{\Phi}{\Phi_0},\qquad \varepsilon=\frac{\hbar^2}{2mR^2}.$$

**Claim.** For $t\to0$ at fixed $R$, with energy counted from a constant $E_0$ that depends on neither field nor angular momentum,

$$E_{l\sigma}(k)=\varepsilon\,(l-f)^2+\frac{\hbar^2k^2}{2m}+\tfrac12 g\mu_BB\sigma,\qquad l=0,\pm1,\pm2,\dots$$

The orbital part is periodic in $B$ with period $h/(e\pi R^2)$. Subbands of equal spin cross at integer and half-integer $f$.

## 2. Hamiltonian in the field

Choose the vector potential

$$\mathbf A=\tfrac12Br\,\hat{\boldsymbol\varphi}.$$

Its curl has the $z$ component $r^{-1}\partial_r(rA_\varphi)=B$, as required. Its divergence is zero, because $A_\varphi$ does not depend on $\varphi$.

The orbital Hamiltonian of a charge $+e$ is $(\mathbf p-e\mathbf A)^2/2m$ with $\mathbf p=-i\hbar\nabla$. Since $\nabla\cdot\mathbf A=0$, the operators $\mathbf p\cdot\mathbf A$ and $\mathbf A\cdot\mathbf p$ agree, and

$$(\mathbf p-e\mathbf A)^2=-\hbar^2\nabla^2+\frac{2i\hbar eA_\varphi}{r}\partial_\varphi+e^2A_\varphi^2 .$$

The angular part of the Laplacian and the last two terms form a square:

$$H=-\frac{\hbar^2}{2m}\left(\partial_r^2+\frac1r\partial_r+\partial_z^2\right)+\frac1{2m}\left(-\frac{i\hbar}{r}\partial_\varphi-\frac{eBr}{2}\right)^2 .$$

From $B=f\Phi_0/(\pi R^2)$ and $\Phi_0=2\pi\hbar/e$,

$$\frac{eBr}{2}=\hbar f\,\frac{r}{R^2}.$$

## 3. Separation

$H$ contains neither $\varphi$ nor $z$ explicitly. Hence try

$$\psi=\frac{u(r)}{\sqrt r}\,e^{il\varphi}e^{ikz}.$$

The wave function must return to itself under $\varphi\to\varphi+2\pi$, so $l$ is an integer. The functions $e^{il\varphi}$ with integer $l$ are complete on the circle, so no angular state is missed.

The factor $1/\sqrt r$ removes the first derivative. With $\chi=u/\sqrt r$,

$$\chi'=\frac{u'}{\sqrt r}-\frac{u}{2r^{3/2}},\qquad
\chi''=\frac{u''}{\sqrt r}-\frac{u'}{r^{3/2}}+\frac{3u}{4r^{5/2}},$$

$$\chi''+\frac{\chi'}r=\frac1{\sqrt r}\left(u''+\frac{u}{4r^2}\right).$$

The radial problem becomes

$$-\frac{\hbar^2}{2m}u''+V_l(r)\,u=E_\perp u,\qquad
V_l(r)=\frac{\hbar^2}{2m}\left[\left(\frac lr-\frac{fr}{R^2}\right)^2-\frac1{4r^2}\right],$$

with $u=0$ at both walls. The total orbital energy is $E_\perp+\hbar^2k^2/2m$.

## 4. Thin-shell limit

Let $V_-$ and $V_+$ be the minimum and maximum of $V_l$ on $a\le r\le a+t$. Define

$$K_0=\frac{\pi^2\hbar^2}{2mt^2},$$

the lowest kinetic energy of a function that vanishes at two walls a distance $t$ apart.

**Lower bound.** For any normalised $u$ that satisfies the wall conditions, the kinetic energy is at least $K_0$ and the mean of $V_l$ is at least $V_-$. Hence $E_\perp\ge K_0+V_-$.

**Upper bound.** Take the trial function $u=\sqrt{2/t}\,\sin[\pi(r-a)/t]$. Its kinetic energy is $K_0$ and its mean potential is at most $V_+$. By the variational principle the lowest level obeys $E_\perp\le K_0+V_+$.

Together, for the lowest radial level,

$$K_0+V_-\le E_\perp\le K_0+V_+ .$$

$V_l$ is continuous near $r=R$. As $t\to0$ at fixed $R$, $l$ and $f$, both $V_-$ and $V_+$ tend to $V_l(R)$. Therefore

$$E_\perp-K_0\;\to\;V_l(R)=\varepsilon\left[(l-f)^2-\tfrac14\right].$$

The terms without $l$ and $f$ are collected in

$$E_0=K_0-\frac{\varepsilon}{4}.$$

**Second radial level.** By the min–max principle, adding $V_l\ge V_-$ raises each kinetic level by at least $V_-$. The second kinetic level is $4K_0$. The square in $V_l$ is not negative and $r\ge a$, so $V_-\ge-\hbar^2/(8ma^2)$. The second radial level is thus at least

$$4K_0-\frac{\hbar^2}{8ma^2}$$

for every $l$ and $f$. Its distance from $E_0$ grows without bound as $t\to0$. At any fixed energy above $E_0$, the lowest radial level alone remains.

Counted from $E_0$, the orbital subbands are

$$E_l(k)=\varepsilon(l-f)^2+\frac{\hbar^2k^2}{2m}.$$

**Sign of the charge.** For charge $-e$ the same steps give $(l+f)^2$. Relabelling $l\to-l$ maps one form onto the other, so the set of orbital levels is the same for equal $m$ and $R$.

## 5. Periodicity

Raise the flux by one quantum and relabel:

$$E_{l+1}(k;f+1)=\varepsilon(l+1-f-1)^2+\frac{\hbar^2k^2}{2m}=E_l(k;f).$$

Since $l$ runs over all integers, the set of levels at $f+1$ equals the set at $f$. A single branch $l$ is a parabola in $f$ and is not periodic; the set of branches is.

The same statement holds for operators. On the thin shell the angular Hamiltonian is $h_f=\varepsilon(-i\partial_\varphi-f)^2$. For any periodic $\eta(\varphi)$,

$$\left(-i\partial_\varphi-f-1\right)e^{i\varphi}\eta=e^{i\varphi}\left(-i\partial_\varphi-f\right)\eta .$$

Applying this twice gives

$$h_{f+1}=e^{i\varphi}\,h_f\,e^{-i\varphi}.$$

The factor $e^{i\varphi}$ is single-valued, so this is a unitary map within the allowed wave functions. For a shift of $f$ by a non-integer the corresponding factor would not be single-valued.

One step in $f$ corresponds to the field period

$$\boxed{\,B_0=\frac{\Phi_0}{\pi R^2}=\frac{h}{e\pi R^2}\,}$$

**Smallest period.** Let $d(f)$ be the distance from $f$ to the nearest integer, so $0\le d\le\tfrac12$. The lowest orbital energy at $k=0$ is

$$E_{\min}=\varepsilon\,d(f)^2 .$$

It vanishes at integer $f$ and is positive elsewhere. A period shorter than one would require another zero between integers. Hence $B_0$ is the smallest period. The maximum $\varepsilon/4$ is reached at half-integer $f$.

## 6. Crossings

Two subbands $l\ne l'$ of equal spin have equal energy at equal $k$ when

$$(l-f)^2=(l'-f)^2
\;\Longleftrightarrow\;(l-l')(l+l'-2f)=0
\;\Longleftrightarrow\; f=\frac{l+l'}2 .$$

The right side is an integer or a half-integer. The two cases differ:

- **Half-integer flux, $f=n+\tfrac12$.** The partner of $l$ is $l'=2n+1-l$. It never equals $l$, because $2l$ is even. Every level is paired, including the lowest pair $l=n,\,n+1$.
- **Integer flux, $f=n$.** The partner is $l'=2n-l$. It equals $l$ for $l=n$. The lowest level is unpaired; all others are paired.

The slopes at a crossing follow from $\partial E_l/\partial f=-2\varepsilon(l-f)$. There $l-f=-(l'-f)\neq0$, so the slopes are opposite and nonzero. The branches cross and do not merely touch.

The gap between the two lowest subbands of equal spin is

$$\Delta=\varepsilon\left[(1-d)^2-d^2\right]=\varepsilon(1-2d).$$

It falls linearly from $\varepsilon$ at integer flux to zero at half-integer flux.

**Meaning of the slope.** The azimuthal velocity in state $l$ is $v_\varphi=(\hbar/mR)(l-f)$. One hole passes a fixed angle $v_\varphi/(2\pi R)$ times per unit time. Its circulating current is

$$I_l=\frac{e\hbar}{2\pi mR^2}(l-f)=-\frac{\partial E_l}{\partial\Phi}.$$

At a crossing the two states carry opposite circulating currents.

## 7. Angular corrugation

Now let the shell carry an additional potential $V(\varphi)$, as a model of a faceted wire.

**Period.** $V(\varphi)$ commutes with the factor $e^{i\varphi}$. Hence $h_{f+1}+V=e^{i\varphi}(h_f+V)e^{-i\varphi}$, and the orbital spectrum keeps the period $B_0$.

**Half-integer crossings.** Assume $V(-\varphi)=V(\varphi)$ and $V(\varphi+2\pi/p)=V(\varphi)$ with even $p$.

1. The matrix element of $V$ between $l$ and $l'$ vanishes unless $l-l'$ is a multiple of $p$. Eigenstates can therefore be sorted into classes $l\equiv c$ modulo $p$.
2. At $f=n+\tfrac12$ define $(S\psi)(\varphi)=e^{i(2n+1)\varphi}\psi(-\varphi)$. It sends $l$ to $2n+1-l$ and so reverses the sign of $l-f$. Hence $S$ commutes with $h_f$. It commutes with $V$ because $V$ is even.
3. $S$ sends class $c$ to class $2n+1-c$. These coincide if $2c\equiv2n+1$ modulo $p$, which is impossible for even $p$.

Each level therefore has a partner of equal energy in another class. All levels at half-integer flux remain paired, for any strength of $V$.

**Integer crossings.** These can open. Take $V=2W\cos p\varphi$ with $W>0$. It couples $l$ and $l'=l\pm p$ with matrix element $W$. If these two levels cross, first-order degenerate perturbation theory gives the matrix

$$\begin{pmatrix}E&W\\W&E\end{pmatrix},$$

whose eigenvalues differ by $2W$. For $p=6$ and $f=0$ this applies to $l=3$ and $l'=-3$.

The remaining sections return to $V=0$.

## 8. Zeeman term

Insert $B=fB_0$, with $B_0=2\hbar/(eR^2)$:

$$\tfrac12g\mu_BB\sigma=\tfrac12g\,\frac{e\hbar}{2m_e}\,\frac{2\hbar}{eR^2}\,f\sigma
=g\,\frac{\hbar^2}{2m_eR^2}\,f\sigma=\varepsilon\gamma f\sigma,\qquad \gamma=g\,\frac{m}{m_e}.$$

The radius has dropped out of $\gamma$. At $k=0$,

$$\frac{E_{l\sigma}}{\varepsilon}=(l-f)^2+\gamma f\sigma .$$

**Effect on the period.** Raising both $l$ and $f$ by one gives

$$E_{l+1,\sigma}(f+1)=E_{l\sigma}(f)+\varepsilon\gamma\sigma .$$

Each spin ladder returns to its pattern with a rigid shift. Level differences within one spin remain periodic.

The full spectrum is not periodic if $\gamma\ne0$. Its lowest energy at $k=0$ is $\varepsilon[d(f)^2-|\gamma f|]$. This decreases without bound as $|f|$ grows, whereas a continuous periodic function is bounded.

**Effect on crossings.** For equal spin the Zeeman term cancels from $E_{l\sigma}=E_{l'\sigma}$, and the crossings stay at $f=(l+l')/2$. For $l$ with $\sigma=+1$ and $l'$ with $\sigma=-1$,

$$l^2-l'^2-2f(l-l')+2\gamma f=0
\;\Rightarrow\;
f=\frac{l^2-l'^2}{2(l-l'-\gamma)},\qquad l-l'\ne\gamma .$$

For $l^2\ne l'^2$ the position of such a crossing depends on $\gamma$ and need not lie at integer or half-integer flux.

## 9. Number of subbands below a fixed energy

Let $\mu$ be a fixed hole energy counted from $E_0$. A subband of spin $\sigma$ has its bottom at or below $\mu$ when

$$|l-f|\le s_\sigma,\qquad s_\sigma=\sqrt{\frac{\mu}{\varepsilon}-\gamma f\sigma},$$

provided the radicand is not negative. The integers in the interval $[f-s_\sigma,\,f+s_\sigma]$ number

$$N_\sigma=\lfloor f+s_\sigma\rfloor+\lfloor s_\sigma-f\rfloor+1 .$$

For $\gamma=0$ this count has period one in $f$. For $\gamma\neq0$ the interval also changes its width with $f$.

## 10. Numerical illustration: Si core, Ge shell

The model wire has an assumed core radius $a=$ 24 nm and an assumed shell thickness $t=$ 2 nm. The hole has an assumed mass $m=$ 0.2 $m_e$ and an assumed $g=$ 2. The subband count uses an assumed $\mu=$ 1 meV. The results belong to this model.

**Scales.**

- Mean radius: $R=$ 25.0 nm.
- Field period: $B_0=$ 2.11 T.
- Orbital energy: $\varepsilon=$ 0.305 meV.
- Zeeman parameter: $\gamma=$ 0.400.
- Circulating current for $l=1$ at $f=0$: 23.6 nA.

**Finite thickness.** At $f=0$ and $l=1$ the radial potential is $V_1=3\hbar^2/(8mr^2)$, which decreases with $r$. Its extremes lie at the walls. Section 4 then bounds the level, counted from $E_0$, by

$$\varepsilon\left[\frac{3R^2}{4(a+t)^2}+\frac14\right]\le E_\perp-E_0\le\varepsilon\left[\frac{3R^2}{4a^2}+\frac14\right].$$

The bounds are 0.288 meV and 0.324 meV; the thin-shell value is $\varepsilon$. The second radial level lies at least 1410 meV above $E_0$, before the Zeeman term is added.

**Levels and counts.** The thin-shell formulas give the following values at $k=0$. Orbital energies are in meV and exclude the Zeeman shift, which is listed separately. The last column is $N_++N_-$ with the Zeeman term included.

| $f$ | $B$ (T) | $l=-1$ | $l=0$ | $l=1$ | $l=2$ | Zeeman shift (meV) | Subbands below $\mu$ |
|---|---|---|---|---|---|---|---|
| 0 | 0 | 0.305 | 0 | 0.305 | 1.22 | 0 | 6 |
| 1/2 | 1.05 | 0.686 | 0.0762 | 0.0762 | 0.686 | ± 0.0610 | 8 |
| 1 | 2.11 | 1.22 | 0.305 | 0 | 0.305 | ± 0.122 | 6 |

At half a flux quantum the levels pair as $(0,1)$ and $(-1,2)$. At one flux quantum the orbital set has returned, with each $l$ replaced by $l+1$. The subband count rises at half a quantum and returns to its zero-field value at one quantum.

The branches $(l=0,\sigma=+1)$ and $(l=1,\sigma=-1)$ cross at $f=1/[2(1+\gamma)]=$ 0.357, which is a field of 0.752 T. The equal-spin crossing of $l=0$ and $l=1$ stays at 1.05 T.